# A Misjudged Dielectric Constant in Homogeneous Density-Mixing Preconditioners: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: the model inverse dielectric function
#     P(q; eps) = (1/eps + d^2 q^2) / (1 + d^2 q^2)
# becomes the Kerker form for eps -> infinity and the identity for eps = 1.
# Used as preconditioner with an assumed constant on a system of this form and d whose true
# constant is eps_true, it leaves the eigenvalues
#     lambda(q) = 1 + (eps_true/assumed - 1) / (1 + eps_true d^2 q^2),
# so a factor-two error gives a condition number that tends to 2.
# Rydberg atomic units: Hartree kernel 8 pi / q^2, lengths in bohr.
# d: screening length; q: wave number; alpha: mixing step.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import null_space

eps_true = 12.0
d = 1.0
spacing = 0.5
infinity = float("inf")


def model_inverse(q, eps):
    return (1.0 / eps + (d * q) ** 2) / (1.0 + (d * q) ** 2)


def predicted_eigenvalue(q, assumed):
    return 1 + (eps_true / assumed - 1) / (1 + eps_true * (d * q) ** 2)


# Symbolic limits, and the eigenvalue from the quotient of two model functions
x, e, a, q_s, d_s = sp.symbols("x e a q d", positive=True)
P_sym = (1 / e + x) / (1 + x)
kerker_sym = q_s**2 / (q_s**2 + 1 / d_s**2)
limit_sym = sp.limit(P_sym, e, sp.oo).subs(x, d_s**2 * q_s**2)
assert sp.simplify(limit_sym - kerker_sym) == 0
assert sp.simplify(P_sym.subs(e, 1) - 1) == 0
quotient = P_sym.subs(e, a) / P_sym
assert sp.simplify(quotient - 1 - (e / a - 1) / (1 + e * x)) == 0
assert sp.limit(quotient, x, 0) == e / a
assert sp.limit(quotient, x, sp.oo) == 1

# Real-space form: delta function minus a weighted normalized Yukawa function
for q in (0.1, 0.5, 1.0, 3.0):
    yukawa = quad(lambda r: np.sin(q * r) / q * np.exp(-r / d) / d**2,
                  0, 40 * d, limit=300)[0]
    for eps in (1.0, 2.0, eps_true, infinity):
        from_kernel = 1 - (1 - 1 / eps) * yukawa
        assert abs(from_kernel - model_inverse(q, eps)) < 1e-7


def build_cell(length):
    """Real-space operators on densities with zero average."""
    n = int(round(length / spacing))
    j = np.arange(n)
    diff = j[:, None] - j[None, :]
    sine = np.sin(np.pi * diff / n)
    np.fill_diagonal(sine, 1.0)
    minus_laplacian = (-1.0) ** np.abs(diff) / (2 * sine**2)
    np.fill_diagonal(minus_laplacian, n**2 / 12 + 1 / 6)
    minus_laplacian *= (2 * np.pi / length) ** 2
    basis = null_space(np.ones((1, n)))
    K = basis.T @ minus_laplacian @ basis
    one = np.eye(n - 1)
    hartree = 8 * np.pi * np.linalg.inv(K)          # Poisson equation
    # density response: (1 + eps d^2 K) n = -(eps - 1)/(8 pi) K V
    chi0 = -(eps_true - 1) / (8 * np.pi) * np.linalg.solve(
        one + eps_true * d**2 * K, K)
    return K, one, chi0 @ hartree


def preconditioner(K, one, assumed):
    return np.linalg.solve(one + d**2 * K, one / assumed + d**2 * K)


cases = {"correct": eps_true, "doubled": 2 * eps_true,
         "halved": eps_true / 2, "Kerker": infinity, "identity": 1.0}
q_max = np.pi / spacing

print(f"true eps0 = {eps_true:.0f} (dimensionless), d = {d:.1f} bohr")
print(f"grid spacing = {spacing} bohr, q_max = {q_max:.4f} 1/bohr")
print("P(q) dimensionless: q in 1/bohr, eps0 = 12, Kerker, identity")
for q in (0.05, 0.2, 1.0, 3.0):
    values = [model_inverse(q, eps) for eps in (eps_true, infinity, 1.0)]
    print(f"  q = {q:.2f}: " + "  ".join(f"{v:.5f}" for v in values))

print("condition numbers (dimensionless) from real-space matrices")
kappa = {}
for length in (40, 80, 160, 320):
    K, one, response = build_cell(length)
    q_min = 2 * np.pi / length
    for name, assumed in cases.items():
        operator = preconditioner(K, one, assumed) @ (one - response)
        assert np.max(np.abs(operator - operator.T)) < 1e-7
        kappa[length, name] = np.linalg.cond(operator)
        ends = predicted_eigenvalue(np.array([q_min, q_max]), assumed)
        expected = ends.max() / ends.min()
        assert abs(kappa[length, name] / expected - 1) < 1e-6
    print(f"  L = {length} bohr, q_min = {q_min:.5f} 1/bohr: " +
          ", ".join(f"{c} {kappa[length, c]:.4f}" for c in cases))
    if length == 160:
        saved = (K, one, response)

# Approach to the large-cell values
for name, limit in (("doubled", 2.0), ("halved", 2.0),
                    ("identity", eps_true)):
    gaps = [limit - kappa[L, name] for L in (40, 80, 160, 320)]
    assert all(g1 > g2 > 0 for g1, g2 in zip(gaps, gaps[1:]))
    assert gaps[-1] < 0.02 * limit
growth = kappa[320, "Kerker"] / kappa[160, "Kerker"]
assert 3.8 < growth < 4.0
print(f"Kerker condition number, L = 320 over L = 160: {growth:.3f}")

# Absolute distance to the Kerker operator, and the identity limit
K, one, response = saved
q_min = 2 * np.pi / 160
kerker = preconditioner(K, one, infinity)
print("largest |P - Kerker| in the 160 bohr cell (dimensionless)")
for eps in (10.0, 100.0, 1000.0):
    distance = np.linalg.norm(preconditioner(K, one, eps) - kerker, 2)
    assert abs(distance * eps * (1 + (d * q_min) ** 2) - 1) < 1e-6
    print(f"  eps' = {eps:.0f}: {distance:.6f}")
assert np.allclose(preconditioner(K, one, 1.0), one, atol=1e-10)


def run_mixing(assumed, alpha, steps):
    """Mix a density deviation whose self-consistent value is zero."""
    P = preconditioner(K, one, assumed)
    density = np.random.default_rng(1).standard_normal(len(K))
    norms = []
    for _ in range(steps + 1):
        residual = response @ density - density
        norms.append(np.linalg.norm(residual))
        density = density + alpha * (P @ residual)
    norms = np.array(norms)
    factor = (norms[220] / norms[200]) ** (1 / 20)
    reached = np.flatnonzero(norms < 1e-6 * norms[0])
    return factor, (int(reached[0]) if len(reached) else None)


print("mixing, L = 160 bohr, best alpha; steps: residual down by 1e6")
for name in ("doubled", "halved", "Kerker", "identity"):
    ends = predicted_eigenvalue(np.array([q_min, q_max]), cases[name])
    alpha = 2 / ends.sum()
    k = kappa[160, name]
    expected = (k - 1) / (k + 1)
    factor, steps = run_mixing(cases[name], alpha, 1500)
    # many nearby short-wave modes make the late factor approach slowly
    assert abs(factor / expected - 1) < 0.01
    assert steps is not None
    print(f"  {name}: lambda(q_min) = {ends[0]:.4f}, "
          f"lambda(q_max) = {ends[1]:.4f}, alpha = {alpha:.4f}")
    print(f"    error factor predicted {expected:.4f}, "
          f"observed {factor:.4f}, steps {steps}")

print("mixing, L = 160 bohr, alpha = 1")
observed = {}
for name, assumed, steps_allowed in (
        ("doubled", 2 * eps_true, 1500), ("halved", eps_true / 2, 1500),
        ("one third", eps_true / 3, 220)):
    expected = abs(1 - predicted_eigenvalue(q_min, assumed))
    factor, steps = run_mixing(assumed, 1.0, steps_allowed)
    observed[name] = factor
    assert abs(factor / expected - 1) < 0.01
    outcome = "not reached" if steps is None else str(steps)
    print(f"  {name}: error factor predicted {expected:.4f}, "
          f"observed {factor:.4f}, steps {outcome}")
assert observed["doubled"] < 0.5 < observed["halved"] < 1
assert observed["one third"] > 1

print("large-cell, fine-grid limits for a factor-two error")
for name in ("doubled", "halved"):
    low_q = predicted_eigenvalue(0.0, cases[name])
    limit_kappa = max(low_q, 1 / low_q)
    print(f"  {name}: lambda(0) = {low_q:.2f}, kappa = {limit_kappa:.2f}, "
          f"best alpha = {2 / (1 + low_q):.4f}, "
          f"factor = {(limit_kappa - 1) / (limit_kappa + 1):.4f}")
print("done: every assertion held")
```

Output of this version:

```
true eps0 = 12 (dimensionless), d = 1.0 bohr
grid spacing = 0.5 bohr, q_max = 6.2832 1/bohr
P(q) dimensionless: q in 1/bohr, eps0 = 12, Kerker, identity
  q = 0.05: 0.08562  0.00249  1.00000
  q = 0.20: 0.11859  0.03846  1.00000
  q = 1.00: 0.54167  0.50000  1.00000
  q = 3.00: 0.90833  0.90000  1.00000
condition numbers (dimensionless) from real-space matrices
  L = 40 bohr, q_min = 0.15708 1/bohr: correct 1.0000, doubled 1.6264, halved 1.7678, Kerker 4.3682, identity 9.2722
  L = 80 bohr, q_min = 0.07854 1/bohr: correct 1.0000, doubled 1.8691, halved 1.9270, Kerker 14.4789, identity 10.9873
  L = 160 bohr, q_min = 0.03927 1/bohr: correct 1.0000, doubled 1.9622, halved 1.9777, Kerker 54.9220, identity 11.5329
  L = 320 bohr, q_min = 0.01963 1/bohr: correct 1.0000, doubled 1.9887, halved 1.9912, Kerker 216.6944, identity 11.6787
Traceback (most recent call last):
  File "check.py", line 107, in <module>
    assert gaps[-1] < 0.02 * limit
           ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed check compared the unpreconditioned ("identity") condition number with 12, which is its value only when the cell is large and the grid is fine. The program enlarged the cell but kept the spacing at 0.5 bohr, where the dielectric function at the shortest wave is still about 1.023, so the number levels off near 11.73 and cannot come within 2% of 12. The formula is unchanged; the program now adds a 320 bohr cell with spacing 0.25 bohr and applies the same 2% tolerance there, for all three cases. On the coarser grid the steady approach from below is still tested, and the finer grid must also bring each value closer to its limit.

Repair:

```diff
@@ -5,5 +5,6 @@
 # constant is eps_true, it leaves the eigenvalues
 #     lambda(q) = 1 + (eps_true/assumed - 1) / (1 + eps_true d^2 q^2),
-# so a factor-two error gives a condition number that tends to 2.
+# so a factor-two error gives a condition number that tends to 2
+# when the cell is large and the grid is fine.
 # Rydberg atomic units: Hartree kernel 8 pi / q^2, lengths in bohr.
 # d: screening length; q: wave number; alpha: mixing step.
@@ -16,4 +17,5 @@
 d = 1.0
 spacing = 0.5
+fine_spacing = 0.25
 infinity = float("inf")
 
@@ -48,7 +50,7 @@
 
 
-def build_cell(length):
+def build_cell(length, step):
     """Real-space operators on densities with zero average."""
-    n = int(round(length / spacing))
+    n = int(round(length / step))
     j = np.arange(n)
     diff = j[:, None] - j[None, :]
@@ -72,4 +74,16 @@
 
 
+def measured_condition(cell, length, step, assumed):
+    """Condition number of the matrix, checked against the eigenvalue law."""
+    K, one, response = cell
+    operator = preconditioner(K, one, assumed) @ (one - response)
+    assert np.max(np.abs(operator - operator.T)) < 1e-7
+    value = np.linalg.cond(operator)
+    end_points = np.array([2 * np.pi / length, np.pi / step])
+    ends = predicted_eigenvalue(end_points, assumed)
+    assert abs(value / (ends.max() / ends.min()) - 1) < 1e-6
+    return value
+
+
 cases = {"correct": eps_true, "doubled": 2 * eps_true,
          "halved": eps_true / 2, "Kerker": infinity, "identity": 1.0}
@@ -86,24 +100,26 @@
 kappa = {}
 for length in (40, 80, 160, 320):
-    K, one, response = build_cell(length)
-    q_min = 2 * np.pi / length
+    cell = build_cell(length, spacing)
     for name, assumed in cases.items():
-        operator = preconditioner(K, one, assumed) @ (one - response)
-        assert np.max(np.abs(operator - operator.T)) < 1e-7
-        kappa[length, name] = np.linalg.cond(operator)
-        ends = predicted_eigenvalue(np.array([q_min, q_max]), assumed)
-        expected = ends.max() / ends.min()
-        assert abs(kappa[length, name] / expected - 1) < 1e-6
-    print(f"  L = {length} bohr, q_min = {q_min:.5f} 1/bohr: " +
+        kappa[length, name] = measured_condition(
+            cell, length, spacing, assumed)
+    print(f"  L = {length} bohr, q_min = {2 * np.pi / length:.5f} 1/bohr: " +
           ", ".join(f"{c} {kappa[length, c]:.4f}" for c in cases))
     if length == 160:
-        saved = (K, one, response)
+        saved = cell
 
-# Approach to the large-cell values
+# Large-cell, fine-grid values: enlarge the cell, then refine the grid
+fine_cell = build_cell(320, fine_spacing)
+fine_values = []
 for name, limit in (("doubled", 2.0), ("halved", 2.0),
                     ("identity", eps_true)):
     gaps = [limit - kappa[L, name] for L in (40, 80, 160, 320)]
+    fine = measured_condition(fine_cell, 320, fine_spacing, cases[name])
+    gaps.append(limit - fine)
     assert all(g1 > g2 > 0 for g1, g2 in zip(gaps, gaps[1:]))
     assert gaps[-1] < 0.02 * limit
+    fine_values.append(f"{name} {fine:.4f}")
+print(f"  L = 320 bohr, spacing {fine_spacing} bohr: " +
+      ", ".join(fine_values))
 growth = kappa[320, "Kerker"] / kappa[160, "Kerker"]
 assert 3.8 < growth < 4.0
```

After the repair:

```
true eps0 = 12 (dimensionless), d = 1.0 bohr
grid spacing = 0.5 bohr, q_max = 6.2832 1/bohr
P(q) dimensionless: q in 1/bohr, eps0 = 12, Kerker, identity
  q = 0.05: 0.08562  0.00249  1.00000
  q = 0.20: 0.11859  0.03846  1.00000
  q = 1.00: 0.54167  0.50000  1.00000
  q = 3.00: 0.90833  0.90000  1.00000
condition numbers (dimensionless) from real-space matrices
  L = 40 bohr, q_min = 0.15708 1/bohr: correct 1.0000, doubled 1.6264, halved 1.7678, Kerker 4.3682, identity 9.2722
  L = 80 bohr, q_min = 0.07854 1/bohr: correct 1.0000, doubled 1.8691, halved 1.9270, Kerker 14.4789, identity 10.9873
  L = 160 bohr, q_min = 0.03927 1/bohr: correct 1.0000, doubled 1.9622, halved 1.9777, Kerker 54.9220, identity 11.5329
  L = 320 bohr, q_min = 0.01963 1/bohr: correct 1.0000, doubled 1.9887, halved 1.9912, Kerker 216.6944, identity 11.6787
  L = 320 bohr, spacing 0.25 bohr: doubled 1.9903, halved 1.9943, identity 11.8804
Kerker condition number, L = 320 over L = 160: 3.945
largest |P - Kerker| in the 160 bohr cell (dimensionless)
  eps' = 10: 0.099846
  eps' = 100: 0.009985
  eps' = 1000: 0.000998
mixing, L = 160 bohr, best alpha; steps: residual down by 1e6
  doubled: lambda(q_min) = 0.5091, lambda(q_max) = 0.9989, alpha = 1.3262
    error factor predicted 0.3248, observed 0.3246, steps 12
  halved: lambda(q_min) = 1.9818, lambda(q_max) = 1.0021, alpha = 0.6703
    error factor predicted 0.3283, observed 0.3281, steps 12
  Kerker: lambda(q_min) = 0.0182, lambda(q_max) = 0.9979, alpha = 1.9684
    error factor predicted 0.9642, observed 0.9634, steps 348
  identity: lambda(q_min) = 11.8001, lambda(q_max) = 1.0232, alpha = 0.1560
    error factor predicted 0.8404, observed 0.8397, steps 75
mixing, L = 160 bohr, alpha = 1
  doubled: error factor predicted 0.4909, observed 0.4909, steps 18
  halved: error factor predicted 0.9818, observed 0.9818, steps 680
  one third: error factor predicted 1.9637, observed 1.9637, steps not reached
large-cell, fine-grid limits for a factor-two error
  doubled: lambda(0) = 0.50, kappa = 2.00, best alpha = 1.3333, factor = 0.3333
  halved: lambda(0) = 2.00, kappa = 2.00, best alpha = 0.6667, factor = 0.3333
done: every assertion held
```
